# Electron density and critical barrier thickness of an AlGaN/GaN channel

If the polarization charge at an AlGaN/GaN interface is simply assumed to be matched by an equal number of electrons, the predicted channel density does not depend on the barrier thickness. For the example used below it would be \(12.5\times10^{12}\ \mathrm{cm^{-2}}\) at 20 nm and at 4 nm alike. In the model derived here it is \(8.3\times10^{12}\ \mathrm{cm^{-2}}\) at 20 nm, and at 4 nm there is no channel at zero temperature. Polarization supplies an attracting charge, but the electrons must come from somewhere, and the energy needed to bring them to the interface decides how many arrive.

Consider an undoped AlGaN barrier of thickness \(d\) on GaN, grown with the metal-polar face up. Let \(z\) point into the crystal, with the surface at \(z=-d\), the interface at \(z=0\) and GaN at \(z>0\). The difference between the polarizations of the two layers leaves a net positive sheet charge \(\sigma\) at the interface. The polarization common to both layers is taken as compensated at the outer faces. The elementary charge \(e\) is positive, \(n\) is the number of channel electrons per area, and \(\varepsilon_b\) and \(\varepsilon_c\) are the permittivities of barrier and GaN. No bias is applied, so there is one Fermi level, which serves as the zero of energy. The conduction edge at the surface is pinned at \(e\phi_b\) above it, and the conduction edge steps down by \(\Delta E_c\) on passing from AlGaN to GaN.

Assume first that the electric field vanishes deep in the GaN and that all channel electrons lie at \(z>0\). Gauss's law between a plane in the barrier, where the field along \(+z\) is \(F\), and a plane deep in the GaN reads

\[
0-\varepsilon_bF=\sigma-en,\qquad F=-\frac{\sigma-en}{\varepsilon_b}.
\]

An electron has potential energy \(-e\) times the electrostatic potential, so the conduction edge has slope \(eF\). It therefore falls towards the interface, by \(e(\sigma-en)d/\varepsilon_b\) in all. With no field outside the surface, the net surface charge is \(\varepsilon_bF=en-\sigma\), which makes the whole stack neutral.

Let \(E_F(n)\) be the height of the Fermi level above the GaN conduction edge at \(z=0^+\). On the chosen energy scale that edge lies at \(-E_F(n)\). Following the edge from the surface, through the barrier and down the offset gives

\[
e\phi_b-\frac{e(\sigma-en)d}{\varepsilon_b}-\Delta E_c=-E_F(n).
\]

Move the field term to the right and multiply by \(\varepsilon_b/(e^2d)\):

\[
\frac{\varepsilon_b}{e^2d}\left[e\phi_b-\Delta E_c+E_F(n)\right]=\frac{\sigma}{e}-n,
\]

so that

\[
n=\frac{\sigma}{e}-\frac{\varepsilon_b}{e^2d}\left[e\phi_b-\Delta E_c+E_F(n)\right].
\tag{1}
\]

The bracket is the energy that the voltage drop across the barrier must supply. A higher surface barrier reduces \(n\), while a larger offset increases it. Equation (1) is still implicit, because the Fermi level rises as the channel fills.

The threshold follows without a detailed form of \(E_F\). At zero temperature an empty channel has \(E_F(0)=0\): in GaN without a field, an electron can spread out and lose its confinement energy. Let \(E_F\) increase continuously with \(n\). Collecting the terms that depend on \(n\),

\[
n+\frac{\varepsilon_b}{e^2d}E_F(n)=\frac{\sigma}{e}\left(1-\frac{d_{\rm cr}}{d}\right),
\qquad
d_{\rm cr}=\frac{\varepsilon_b(e\phi_b-\Delta E_c)}{e\sigma}.
\tag{2}
\]

The left side rises steadily from zero. A positive solution therefore exists if and only if the right side is positive, that is for \(d>d_{\rm cr}\), and it is unique. For \(d\le d_{\rm cr}\) the density is zero, and the GaN edge stays above the Fermi level by \(e\phi_b-\Delta E_c-e\sigma d/\varepsilon_b\). If \(e\phi_b\le\Delta E_c\), there is no positive critical thickness. Since \(E_F\ge0\), the explicit expression \((\sigma/e)(1-d_{\rm cr}/d)\) is an upper limit on \(n\) in this model.

The same condition can be read as an energy balance. Suppose that the electrons come from surface donors whose level lies \(e\phi_b\) below the surface conduction edge. Without fields, moving one electron from a donor to the GaN edge costs \(e\phi_b-\Delta E_c\). The barrier stores the field energy \(\varepsilon_bF^2d/2=(\sigma-en)^2d/(2\varepsilon_b)\) per area. If \(w(n)\) is the energy of the channel itself, with \(dw/dn=E_F\), the total energy per area is

\[
W=n(e\phi_b-\Delta E_c)+\frac{(\sigma-en)^2d}{2\varepsilon_b}+w(n),
\]

\[
\frac{dW}{dn}=e\phi_b-\Delta E_c-\frac{e(\sigma-en)d}{\varepsilon_b}+E_F(n).
\]

Setting the derivative to zero returns equation (1). At \(n=0\) it is positive for \(d<d_{\rm cr}\), so the first transfer costs energy and the donors stay filled. The donor level then lies below the GaN edge, and with every donor filled it no longer fixes the Fermi level. Above \(d_{\rm cr}\) transfer proceeds until the gain is used up, provided that the donors are at least as dense as the electrons they must supply.

To obtain numbers, \(E_F(n)\) is needed. Take one occupied subband, an effective mass \(m\), and a barrier that the electrons cannot enter. A suitable trial function is

\[
\psi(z)=\left(\frac{b^3}{2}\right)^{1/2}z\,e^{-bz/2},
\]

normalized because \(\int_0^\infty z^2e^{-bz}dz=2/b^3\). Its derivative is \((b^3/2)^{1/2}(1-bz/2)e^{-bz/2}\), so the kinetic energy normal to the interface is

\[
\frac{\hbar^2}{2m}\frac{b^3}{2}\int_0^\infty\left(1-bz+\frac{b^2z^2}{4}\right)e^{-bz}dz
=\frac{\hbar^2}{2m}\frac{b^3}{2}\left(\frac1b-\frac1b+\frac1{2b}\right)=\frac{\hbar^2b^2}{8m}.
\]

The fraction of electrons beyond depth \(z\) is, with \(x=bz\),

\[
Q(z)=\int_z^\infty\psi^2dz'=e^{-x}\left(1+x+\frac{x^2}{2}\right).
\]

Since the deep field is zero, the electrons beyond \(z\) fix the field there, and the potential energy \(V\), measured from the interface edge, obeys \(V'=e^2nQ/\varepsilon_c\). Because \(\psi^2=-Q'\), integration by parts gives

\[
\langle V\rangle=\int_0^\infty QV'dz=\frac{e^2n}{\varepsilon_c}\int_0^\infty Q^2dz.
\]

The boundary terms vanish because \(V(0)=0\) and \(Q(\infty)=0\). Squaring \(Q\) and using \(\int_0^\infty x^ke^{-2x}dx=k!/2^{k+1}\),

\[
\int_0^\infty Q^2dz=\frac1b\int_0^\infty\left(1+2x+2x^2+x^3+\frac{x^4}{4}\right)e^{-2x}dx
\]
\[
=\frac1b\left(\frac12+\frac12+\frac12+\frac38+\frac3{16}\right)=\frac{33}{16b}.
\]

The field energy in the GaN is \((\varepsilon_c/2)\int(enQ/\varepsilon_c)^2dz=n\langle V\rangle/2\). The factor one half appears because the total energy counts each pair of electrons once. The energy per electron, apart from motion along the layer, is therefore

\[
u(b)=\frac{\hbar^2b^2}{8m}+\frac{33e^2n}{32\varepsilon_cb}.
\]

Its minimum satisfies

\[
\frac{\hbar^2b}{4m}-\frac{33e^2n}{32\varepsilon_cb^2}=0,
\qquad b^3=\frac{33me^2n}{8\hbar^2\varepsilon_c}.
\]

The subband energy \(E_0\), in contrast, contains the full \(\langle V\rangle\), because one electron feels the whole potential. Substituting \(e^2n/\varepsilon_c=8\hbar^2b^3/(33m)\),

\[
E_0=\frac{\hbar^2b^2}{8m}+\frac{33}{16b}\frac{8\hbar^2b^3}{33m}
=\frac{\hbar^2b^2}{8m}+\frac{\hbar^2b^2}{2m}=\frac{5\hbar^2b^2}{8m}.
\]

This agrees with the required derivative of the total energy: since \(u\) is stationary in \(b\), \(d(nu)/dn=u+n\,\partial u/\partial n=u+\langle V\rangle/2=E_0\).

Motion along the layer fills a circle of radius \(k_F\). With two spins, \(n=2\pi k_F^2/(2\pi)^2=k_F^2/(2\pi)\), and the energy at its edge is \(\hbar^2k_F^2/(2m)=\pi\hbar^2n/m\). Hence

\[
E_F(n)=\frac{5\hbar^2b^2}{8m}+\frac{\pi\hbar^2n}{m}.
\tag{3}
\]

Both terms increase with \(n\) and vanish at \(n=0\), as the threshold argument requires.

The one-subband assumption has its own limit. Deep in the GaN the potential reaches

\[
V_\infty=\frac{e^2n}{\varepsilon_c}\int_0^\infty Q\,dz=\frac{3e^2n}{\varepsilon_cb}=\frac{8\hbar^2b^2}{11m}.
\]

If \(E_F\) exceeded this value at zero temperature, electrons could lower their energy by leaving the subband for states in the deep GaN. Since \(8/11-5/8=9/88\), consistency requires

\[
\frac{\pi\hbar^2n}{m}<\frac{9\hbar^2b^2}{88m},\qquad \pi n<\frac{9b^2}{88}.
\]

Because \(b^2\) grows as \(n^{2/3}\), this holds at low density and fails at high density. Equation (3) is then an approximation whose error must be measured.

For an example, take rough values typical of \(\mathrm{Al_{0.25}Ga_{0.75}N}\) on GaN: \(\sigma=2.0\ \mathrm{\mu C/cm^2}\), \(e\phi_b=1.5\) eV, \(\Delta E_c=0.35\) eV, relative permittivities 9.5 and 10, and a mass of 0.2 free-electron masses. In SI units \(\sigma=0.020\ \mathrm{C/m^2}\), and \((e\phi_b-\Delta E_c)/e=1.15\) V, so

\[
d_{\rm cr}=\frac{9.5\,(8.854\times10^{-12}\ \mathrm{F/m})(1.15\ \mathrm{V})}{0.020\ \mathrm{C/m^2}}
=4.84\times10^{-9}\ \mathrm m=4.84\ \mathrm{nm}.
\]

For \(d=20\) nm, with densities in units of \(10^{12}\ \mathrm{cm^{-2}}\), leaving out \(E_F\) gives

\[
12.48\left(1-\frac{4.837}{20}\right)=9.46.
\]

Solving equations (1) and (3) together gives \(b=1.18\ \mathrm{nm^{-1}}\), a mean depth \(3/b=2.5\) nm, \(E_0=0.330\) eV and \(E_F=0.330+0.100=0.430\) eV. The factor in front of the bracket in equation (1) is

\[
\frac{\varepsilon_b}{e^2d}=\frac{\sigma}{e}\frac{d_{\rm cr}}{d}\frac{1}{e\phi_b-\Delta E_c}
=\frac{12.48\times0.2419}{1.15\ \mathrm{eV}}=2.625\ \mathrm{eV^{-1}},
\]

and the density becomes \(9.464-2.625\times0.430=8.34\). Leaving out \(E_F\) thus overestimates the density by 14 per cent relative to this result.

The relative error grows towards threshold. At 6 nm the densities without and with \(E_F\) are 2.42 and 1.40; at 30 nm they are 10.47 and 9.63. The reason is that \(E_0\) varies as \(n^{2/3}\), so \(E_F/n\) grows without limit as \(n\) tends to zero. Write \(E_0=An^{2/3}\). Sufficiently close to threshold this term dominates the left side of equation (2), and

\[
n\simeq\left[\frac{e\sigma d}{\varepsilon_bA}\left(1-\frac{d_{\rm cr}}{d}\right)\right]^{3/2}.
\]

Within the zero-temperature model, the density therefore starts with power three halves of the excess thickness and not linearly. The range of this law is very narrow: in the example the expression overestimates \(n\) by 7 per cent at a relative excess of \(10^{-4}\) and by about 70 per cent at 1 per cent, where the local exponent has already fallen to 1.3. In the opposite limit \(d\to\infty\), the second term in equation (1) vanishes and \(n\to\sigma/e\): any finite energy cost can be met by a very small field across a very thick barrier.

With the trial function, the one-subband condition fails above \(1.3\times10^{12}\ \mathrm{cm^{-2}}\). This limit is only rough, because it rests on the small difference between two approximate energies; the self-consistent one-subband state gives about half of it. At 20 nm the density lies far above either value. A Schrödinger–Poisson calculation with many subbands measures the consequence. It keeps the impenetrable barrier, uses 60 nm of GaN with zero field at the back, and solves for potential and density together. At 300 K it gives \(n=8.37\), in the same units, and \(E_F=0.415\) eV, with 85 per cent of the electrons in the lowest subband. The closed formula is lower by less than one per cent. At 10 nm the two densities are 4.92 from the formula and 4.98 from the calculation. The error in \(E_F\) is damped by the barrier: at 20 nm, 0.015 eV times \(2.63\ \mathrm{eV^{-1}}\) is only 0.04.

Not all of that 0.015 eV comes from the neglected subbands. About 0.005 eV is the effect of temperature, since the same calculation gives \(E_F=0.420\) eV at 77 K. At the example's density, the trial function gives an \(E_0\) that is 1.5 per cent above the self-consistent one-subband value, or about 0.005 eV. The sign is fixed. Both minimum energies \(u\) scale as \(n^{2/3}\), so \(E_0=d(nu)/dn=5u/3\) in both cases, and a variational \(u\) cannot lie below the true minimum.

Temperature barely changes the density of the 20 nm structure when all material parameters are held fixed: it is 8.36 at 77 K and 8.39 at 450 K. It matters more at the threshold. At 30 K, with 60 nm of GaN, the calculated density is about \(7\times10^5\ \mathrm{cm^{-2}}\) for a barrier 3 per cent thinner than \(d_{\rm cr}\), and \(1.4\times10^{11}\ \mathrm{cm^{-2}}\) for one 3 per cent thicker. The smaller number grows with the thickness of the GaN, through which these few electrons spread. It also depends on the condition at the back: it holds for wave functions with zero slope there and falls to about \(5\times10^5\ \mathrm{cm^{-2}}\) if they are made to vanish. At 300 K, with the same 60 nm of GaN, there are already \(3.3\times10^{11}\ \mathrm{cm^{-2}}\) electrons at \(d_{\rm cr}\) itself. The critical thickness is thus a sharp boundary only at zero temperature. At room temperature it marks the region where the density starts to rise.

The impenetrable barrier is a more serious simplification. It puts the lowest subband at \(E_0=0.330\) eV, only 0.02 eV below the AlGaN edge at 0.35 eV, so a wall of that height is far from impenetrable. A wave function that is allowed into the barrier has a noticeable tail there, and its level drops to about 0.22 eV above the GaN edge at the interface. When the finite offset is included, with the same mass in both layers, about 8 per cent of the electrons lie in the barrier and the 300 K density rises from 8.37 to 8.69. (The 6.4 per cent in the numerical output leaves out the half grid cell next to the interface.) Escape through the whole barrier is a different matter. For an electron at the Fermi level without motion along the layer, the semiclassical tunnelling exponent \(2\int\kappa\,dz\), with \(\hbar^2\kappa^2/(2m)\) the height of the edge above that level and the integral taken where this height is positive, is about 71 without bias. Motion along the layer at the same total energy leaves less energy for the normal direction and makes the exponent larger. Direct tunnelling to the surface is therefore negligible here, although this says nothing about leakage through defects.

Exchange lowers the energy of an electron at the Fermi circle. For an ideally thin layer, the interaction \(e^2/(2\varepsilon_cp)\), with \(p\) the wave-number difference, is summed over occupied states of the same spin. In polar coordinates about a point on the circle, the chord at angle \(\theta\) has length \(2k_F\cos\theta\), so the lowering is

\[
\frac{e^2}{2\varepsilon_c(2\pi)^2}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=\frac{e^2k_F}{2\pi^2\varepsilon_c}=0.066\ \mathrm{eV}.
\]

Subtracting this from the bracket in equation (1) raises \(n\) from 8.34 to 8.49. The finite thickness of the channel weakens the interaction and hence the shift: averaged over the trial function, the lowering is about 0.037 eV and \(n\) becomes 8.42. Correlation is left out.

The assumption of zero field behind the channel fails when the GaN contains acceptors. If they have density \(N_A\) and are charged to depth \(w\), the edge rises by \(U=e^2N_Aw^2/(2\varepsilon_c)\). Their sheet density is

\[
N_{\rm dep}=N_Aw=\sqrt{\frac{2\varepsilon_cN_AU}{e^2}}.
\]

For \(N_A=10^{16}\ \mathrm{cm^{-3}}\) and \(U=2.5\) eV, this is \(0.53\times10^{12}\ \mathrm{cm^{-2}}\). Gauss's law now contains \(\sigma-eN_{\rm dep}\) in place of \(\sigma\). The field of the acceptors also confines the first electron, so \(E_F(0)\) is no longer zero, and

\[
d_{\rm cr}=\frac{\varepsilon_b\left[e\phi_b-\Delta E_c+E_F(0)\right]}{e(\sigma-eN_{\rm dep})}.
\]

Without the positive \(E_F(0)\) this gives 5.05 nm, which is therefore a lower estimate. The many-subband calculation, which includes the confinement, lowers the 20 nm density at 300 K from 8.37 to 7.85.

Barriers of about this thickness and composition are used in transistors, with channel densities of the order of \(10^{13}\ \mathrm{cm^{-2}}\), so the example lies in a practical range. The least secure assumptions are a fixed \(\sigma\) and a fixed \(\phi_b\). Strain relaxation reduces the piezoelectric part of \(\sigma\); a loss of 10 per cent of \(\sigma\), with the other inputs held fixed, lowers the model density from 8.34 to 7.20. The surface barrier depends on the surface treatment or on the gate metal, and an increase of 0.1 eV alone lowers the density to 8.10. Alloy fluctuations, interface disorder and nonparabolic bands are also absent, and disorder matters most near threshold, where few electrons are available to screen it. The barrier field is 0.79 MV/cm in the 20 nm example but 2.4 MV/cm when the channel is empty, because no electrons then offset the interface charge. The numerical output gives the remaining values.

## Computed results

```
Inputs (rough, Al0.25Ga0.75N on GaN)
net polarization charge: 2.00 uC/cm2
same as sheet density sigma/e: 12.483 1e12/cm2
surface barrier: 1.50 eV
conduction-band offset: 0.35 eV
relative permittivity barrier, GaN: 9.5, 10.0
electron mass: 0.20 m_e
example barrier thickness: 20.0 nm
Results
critical thickness: 4.837 nm
density without E_F: 9.464 1e12/cm2
density with E_F: 8.336 1e12/cm2
decay parameter b: 1.178 1/nm
mean electron depth 3/b: 2.548 nm
subband energy E_0: 0.330 eV
Fermi energy above subband: 0.100 eV
E_F above interface edge: 0.430 eV
E_0 variational / self-consistent: 1.0151 (ratio)
one-subband limit density: 1.324 1e12/cm2
d = 4 nm, n without / with E_F: 0.000 / 0.000 1e12/cm2
d = 6 nm, n without / with E_F: 2.420 / 1.396 1e12/cm2
d = 10 nm, n without / with E_F: 6.445 / 4.917 1e12/cm2
d = 15 nm, n without / with E_F: 8.458 / 7.119 1e12/cm2
d = 30 nm, n without / with E_F: 10.471 / 9.632 1e12/cm2
Schroedinger-Poisson, hard wall, 60 nm GaN
20 nm, 77 K: n = 8.362 1e12/cm2, E_F = 0.420 eV, lowest subband 91.2 %
20 nm, 300 K: n = 8.374 1e12/cm2, E_F = 0.415 eV, lowest subband 84.8 %
20 nm, 450 K: n = 8.392 1e12/cm2, E_F = 0.408 eV, lowest subband 79.8 %
10 nm, 300 K: n = 4.978 1e12/cm2, E_F = 0.279 eV, lowest subband 82.0 %
30 K, 0.97 d_cr: n = 6.81e-07 1e12/cm2
30 K, 1.03 d_cr: n = 0.142 1e12/cm2
300 K, at d_cr: n: 0.331 1e12/cm2
Effects left out, 20 nm barrier
finite offset, 300 K: n: 8.685 1e12/cm2
electrons inside barrier: 6.4 %
exchange shift, strict 2D: 0.066 eV
n with exchange shift: 8.494 1e12/cm2
buffer acceptors: 1.0e+16 1/cm3, rise 2.5 eV
buffer depletion density: 0.526 1e12/cm2
n with buffer charge, 300 K: 7.850 1e12/cm2
d_cr with buffer charge: 5.049 nm
n if sigma falls 10 %: 7.203 1e12/cm2
n if surface barrier rises 0.1 eV: 8.097 1e12/cm2
barrier field: 0.790 MV/cm
barrier field with empty channel: 2.378 MV/cm
tunnelling exponent at Fermi level: 71.0 (exp(-x))
```
